\section{Saturation current of an emitter with an arbitrary profile}
\label{app:riccati}

\subsection{Premises, conventions and result}

An n-type quasi-neutral emitter occupies $0\le x\le W$. The edge of the depletion region is at $x=0$ and the outer surface is at $x=W$. The hole density is $p(x)$, its equilibrium value is $p_0(x)$, and
\begin{equation}
u(x)=\frac{p(x)}{p_0(x)}-1
\label{eq:u}
\end{equation}
is the relative excess. The hole current density $J$ counts as positive towards the surface, and $q>0$ is the elementary charge. A prime denotes $d/dx$.

The following premises hold throughout. The problem is one-dimensional and steady, without external generation. Injection is low, so that the hole diffusion coefficient $D(x)$, the hole lifetime $\tau(x)$ and the equilibrium band bending do not depend on the bias. Holes recombine at the rate $(p-p_0)/\tau$. The functions $p_0$, $D$ and $\tau$ are positive and continuously differentiable on $[0,W]$. The surface has a recombination velocity $S\ge 0$, which gives
\begin{equation}
J(W)=qS\,[p(W)-p_0(W)]=qS\,p_0(W)\,u(W).
\label{eq:surface}
\end{equation}
The voltage $V$ across the junction fixes $u(0)=\exp(qV/k_BT)-1$, and the bias dependence of $W$ is left out of the model.

Let $j_0(x)=J(x)/u(x)$ for $V\neq0$. The result to be derived is
\begin{equation}
\frac{dj_0}{dx}=\frac{j_0^2}{qDp_0}-\frac{qp_0}{\tau},
\qquad j_0(W)=qS\,p_0(W).
\label{eq:riccati}
\end{equation}
Its value at the junction is the hole saturation current density of the emitter, because
\begin{equation}
J(0)=j_0(0)\left[\exp\!\left(\frac{qV}{k_BT}\right)-1\right].
\label{eq:diode}
\end{equation}
With the abbreviations
\begin{equation}
A(x)=\frac{1}{qD(x)p_0(x)},\qquad B(x)=\frac{qp_0(x)}{\tau(x)},\qquad s=qS\,p_0(W),
\label{eq:AB}
\end{equation}
the differential equation reads $j_0'=Aj_0^2-B$ with $j_0(W)=s$.

\subsection{First derivation: quotient of the local transport equations}

The hole current is the sum of drift and diffusion,
\begin{equation}
J=q\mu pE-qDp',
\label{eq:dd}
\end{equation}
where $\mu$ is the hole mobility and $E$ is the effective field acting on holes. In equilibrium $J=0$ and $p=p_0$, hence $\mu E=Dp_0'/p_0$. Low injection leaves this field unchanged. Inserting it gives
\begin{equation}
J=qD\left(\frac{p\,p_0'}{p_0}-p'\right)=-qDp_0\left(\frac{p}{p_0}\right)'=-qDp_0u'.
\label{eq:flux}
\end{equation}
Steady-state continuity requires $J'=-q(p-p_0)/\tau$. The transport problem is therefore the linear pair
\begin{equation}
u'=-AJ,\qquad J'=-Bu.
\label{eq:pair}
\end{equation}

Division by $u$ needs a proof that $u$ has no zero. If $u(W)=0$, Eq.~\eqref{eq:surface} gives $J(W)=0$, and uniqueness for the linear pair gives $u=0$ everywhere, which means $V=0$. If $u(W)>0$, then $J(W)\ge0$. On moving from $W$ towards smaller $x$, $u$ does not decrease while $J\ge0$, and $J$ increases while $u>0$. Both conditions therefore persist down to $x=0$. The case $u(W)<0$ follows by reversing both signs. Thus $u$ has no zero for $V\ne0$.

The quotient may now be differentiated:
\begin{equation}
\left(\frac{J}{u}\right)'=\frac{J'}{u}-\frac{J\,u'}{u^2}
=-B+A\left(\frac{J}{u}\right)^2.
\label{eq:quotient}
\end{equation}
This is the differential equation in Eq.~\eqref{eq:riccati}. Dividing Eq.~\eqref{eq:surface} by $u(W)$ gives its boundary value. Neither contains $V$, so $j_0(0)$ is independent of bias and Eq.~\eqref{eq:diode} follows.

\subsection{Second derivation: limit of a stack of uniform layers}

This route uses no drift term and differentiates no quotient. The emitter is replaced by $n$ uniform layers of thickness $d=W/n$. Layer $k$ lies between $x_{k-1}$ and $x_k=kd$ and has the constant values $p_0(x_k)$, $D(x_k)$ and $\tau(x_k)$. There is no field inside a layer, so holes move there by diffusion alone.

The field is concentrated at the steps between layers. There the hole current is continuous, since a step of zero thickness contains no recombination. The quasi-Fermi energies $F_n$ of electrons and $F_p$ of holes are also taken as continuous. Boltzmann statistics for holes and low injection give $p/p_0=\exp[(F_n-F_p)/k_BT]$, so $u$ is continuous as well.

Inside layer $k$, steady diffusion with recombination reads
\begin{equation}
D\,\frac{d^2p}{dx^2}=\frac{p-p_0}{\tau},
\qquad\text{hence}\qquad
\frac{d^2u}{dx^2}=\frac{u}{L^2},\quad L^2=D\tau .
\label{eq:layer}
\end{equation}
Let $u_k$ be the relative excess at the right face and $j_ku_k$ the current there. With $\xi=x_k-x$ and $g=qDp_0/L$, the solution and its diffusion current are
\begin{align}
u&=u_k\left[\cosh\frac{\xi}{L}+\frac{j_k}{g}\sinh\frac{\xi}{L}\right],
\label{eq:layeru}\\
J&=u_k\left[j_k\cosh\frac{\xi}{L}+g\sinh\frac{\xi}{L}\right].
\label{eq:layerJ}
\end{align}
At the left face, $\xi=d$, their ratio is
\begin{equation}
j_{k-1}=\frac{j_k+g\tanh(d/L)}{1+(j_k/g)\tanh(d/L)} .
\label{eq:map}
\end{equation}
The surface supplies the starting value $j_n=s$, and continuity of $u$ and $J$ passes each ratio on to the next layer.

The definitions give $g/L=qp_0/\tau=B$ and $1/(gL)=1/(qDp_0)=A$. Expansion of Eq.~\eqref{eq:map} for small $d$ yields
\begin{equation}
j_{k-1}=j_k+d\left[B(x_k)-A(x_k)\,j_k^2\right]+O(d^2).
\label{eq:euler}
\end{equation}
The remainder is uniform because the ratios are bounded. Equation~\eqref{eq:map} keeps them non-negative, and $\tanh(d/L)\le d/L$ gives $j_{k-1}\le j_k+B(x_k)d$. Hence $0\le j_k\le s+W\max B$.

Equation~\eqref{eq:euler} is an Euler step, taken from $W$ towards the junction, for $j_0'=Aj_0^2-B$. The solution of this differential equation obeys the same bounds and therefore exists on all of $[0,W]$. On the bounded range the right-hand side is Lipschitz continuous in $j_0$ with some constant $\Lambda$. The error $e_k=|j_k-j_0(x_k)|$ satisfies $e_{k-1}\le(1+\Lambda d)e_k+Kd^2$ with a constant $K$, and $e_n=0$. Summation gives $e_k\le Kd\,(e^{\Lambda W}-1)/\Lambda$, which vanishes as $d\to0$. The ratios of the stack thus converge to the solution of Eq.~\eqref{eq:riccati}. Since $u(0)$ is set by the junction, Eq.~\eqref{eq:diode} follows again.

\subsection{What each route assumes}

Both routes use the premises of the first subsection. They differ in how the built-in field enters.

The first route assumes that drift and diffusion act locally and that the field keeps its equilibrium value. Zero equilibrium current then eliminates $\mu E$, so the Einstein relation is not needed. Boltzmann statistics enters this route through the junction condition for $u(0)$.

The second route assumes diffusion in uniform layers, Boltzmann statistics for holes, and continuous quasi-Fermi energies at the steps. It further assumes that the current of the graded emitter is the limit of the currents of the stacks. In return it needs no expression for the field.

\subsection{Transparent and quasi-transparent terms}

Let $S>0$. Without bulk recombination $B=0$, and Eq.~\eqref{eq:riccati} becomes $(1/j_0)'=-A$. Its solution is the transparent term
\begin{equation}
j_T(x)=\frac{1}{R(x)},\qquad
R(x)=\frac{1}{qS\,p_0(W)}+\int_x^W\frac{dy}{qD(y)p_0(y)} .
\label{eq:transparent}
\end{equation}
For finite $\tau$ write $j_0=j_T+\delta$. Subtraction of the two differential equations gives $\delta'=2Aj_T\delta+A\delta^2-B$ with $\delta(W)=0$. Since $R'=-A$, it follows that $(R^2\delta)'=R^2(A\delta^2-B)$, and integration yields
\begin{equation}
\delta(x)=\int_x^W\left[\frac{R(y)}{R(x)}\right]^2\left[B(y)-A(y)\,\delta(y)^2\right]dy .
\label{eq:delta}
\end{equation}
Iteration from $\delta=0$ produces first the quasi-transparent term and then its correction:
\begin{align}
j_1(x)&=\int_x^W\left[\frac{R(y)}{R(x)}\right]^2\frac{q\,p_0(y)}{\tau(y)}\,dy,
\label{eq:j1}\\
j_2(x)&=-\int_x^W\left[\frac{R(y)}{R(x)}\right]^2\frac{j_1(y)^2}{qD(y)p_0(y)}\,dy .
\label{eq:j2}
\end{align}
They are of first and second order in $1/\tau$. Further iterations supply the higher orders.

These terms also bound the solution. The difference obeys $\delta'=A(j_0+j_T)\delta-B$, so that
\begin{equation}
\delta(x)=\int_x^W B(y)\exp\!\left[-\int_x^y A\,(j_0+j_T)\,dz\right]dy\ge0 .
\label{eq:positive}
\end{equation}
Equation~\eqref{eq:delta} then gives $\delta\le j_1$. Inserting $0\le\delta\le j_1$ on its right-hand side gives $\delta\ge j_1+j_2$. Therefore
\begin{equation}
j_T+j_1+j_2\le j_0\le j_T+j_1 .
\label{eq:bounds}
\end{equation}

\subsection{Gaussian phosphorus emitter with Auger lifetime}

Consider a model silicon emitter with the net donor profile
\begin{equation}
N(x)=N_s\exp\!\left[-\frac{(W-x)^2}{\lambda^2}\right].
\label{eq:gauss}
\end{equation}
The phosphorus donors are taken as fully ionised, Boltzmann statistics holds for both carriers, and the intrinsic density $n_i$ is uniform, so $p_0=n_i^2/N$. The diffusion coefficient $D$ is constant, and the lifetime follows the Auger law $\tau=1/(CN^2)$ with constant $C$. Then
\begin{equation}
A=\frac{N}{qDn_i^2},\qquad B=qn_i^2CN .
\label{eq:ABmodel}
\end{equation}
Both coefficients are proportional to $N$, which makes Eq.~\eqref{eq:riccati} separable. Define
\begin{equation}
j_\infty=qn_i^2\sqrt{CD},\qquad
\theta(x)=\sqrt{\frac{C}{D}}\int_x^W N\,dy,\qquad
\sigma=\frac{s}{j_\infty}=\frac{S}{N_s\sqrt{CD}} .
\label{eq:scaled}
\end{equation}
For $f=j_0/j_\infty$ the equation becomes $df/d\theta=1-f^2$ with $f=\sigma$ at $\theta=0$. Its solution is
\begin{equation}
j_0=j_\infty\,\frac{\sigma+\tanh\theta}{1+\sigma\tanh\theta} .
\label{eq:closed}
\end{equation}
At given $s$, the profile enters $j_0(0)$ through the donor dose alone. For the Gaussian,
\begin{equation}
\theta(0)=\sqrt{\frac{C}{D}}\;\frac{\sqrt{\pi}}{2}\,N_s\lambda\,\mathrm{erf}\!\left(\frac{W}{\lambda}\right).
\label{eq:dose}
\end{equation}
The first two terms of the series are
\begin{equation}
j_T=\frac{j_\infty\sigma}{1+\sigma\theta},\qquad
j_1=j_\infty\,\frac{(1+\sigma\theta)^3-1}{3\sigma(1+\sigma\theta)^2} .
\label{eq:seriesmodel}
\end{equation}

The intrinsic density follows from $n_i=\bar N\exp(-E_g/2k_BT)$, where $\bar N$ is the geometric mean of the effective densities of states. At 300 K the compiled gap of silicon is $E_g=$ 1.12 eV (listed by Wing, 2021). The remaining parameters are assumed:

\begin{itemize}
\item $\bar N=$ 2.5 × 10¹⁹ cm$^{-3}$ and $N_s=$ 10¹⁹ cm$^{-3}$;
\item $\lambda=$ 1000 nm and $W=$ 2000 nm;
\item $D=$ 2 cm$^2$/s and $C=$ 4 × 10⁻³¹ cm$^6$/s;
\item $S=$ 10⁵ cm/s.
\end{itemize}

They give $n_i=$ 9.78 × 10⁹ cm$^{-3}$, $j_\infty=$ 1.37 × 10⁻¹⁴ A/cm$^2$, $\sigma=$ 11.2 and $\theta(0)=$ 0.394. The terms at the junction are as follows.

\begin{center}
\begin{tabular}{ll}
Quantity at $x=0$ & Value (A/cm$^2$)\\
\hline
$j_T$ & 2.83262 × 10⁻¹⁴\\
$j_T+j_1$ & 3.05234 × 10⁻¹⁴\\
$j_T+j_1+j_2$ & 3.04899 × 10⁻¹⁴\\
$j_0$ from Eq.~\eqref{eq:closed} & 3.04906 × 10⁻¹⁴
\end{tabular}
\end{center}

The last value lies between the two preceding ones, as Eq.~\eqref{eq:bounds} requires. The quasi-transparent term $j_1$ amounts to 7.21 per cent of $j_0$ in this model. Because $\sigma>1$ here, Eq.~\eqref{eq:closed} gives $f>1$ and $df/d\theta<0$. A larger donor dose at fixed $s$ therefore lowers the saturation current density of the model emitter towards $j_\infty$.